\section*{First-order quadrupole interaction of distant neutral acceptors}

\section{Two numbers to be explained}

Take two neutral acceptors 120 nm apart along [001], with band parameters typical of germanium. To first order, the Coulomb interaction spreads their 16 lowest pair states from $-14.4$ to $+15.1$ neV. Doubling the distance lowers the top level as $R^{-5.00}$. Remove the coupling between orbital motion and spin, keeping the other parameters fixed, and each centre becomes a hydrogen atom with a spherical cloud. Leaving exchange aside, the first-order energy at 120 nm is then one common shift of $-0.13$ neV, and it falls exponentially. The difference comes from a quadrupole moment that the acceptor quartet has and the isotropic hydrogenic state lacks.

\section{Model and conventions}

Each acceptor is a fixed core of charge $-e$ binding one hole of charge $+e$. The host is a static isotropic dielectric, and $k=e^2/(4\pi\varepsilon_0\varepsilon)$. With $\{A,B\}=(AB+BA)/2$ and $J_i$ the spin-$\tfrac32$ matrices, the four-band Luttinger hole Hamiltonian is
\begin{align}
H=\frac{1}{2m_0}\Big[&\big(\gamma_1+\tfrac52\gamma_2\big)p^2-2\gamma_2\sum_i p_i^2J_i^2\nonumber\\
&-4\gamma_3\sum_{i<j}p_ip_j\{J_i,J_j\}\Big]-\frac{k}{r}.
\end{align}
The spherical model sets $\gamma_2=\gamma_3$; here they differ. The length $a_0=\gamma_1\varepsilon a_B$ makes $\hbar^2\gamma_1/(m_0a_0^2)$ equal to $k/a_0$, which is the energy unit.

Under $\mathbf r\to-\mathbf r$ at fixed $J_i$, $H$ is unchanged. The ground level is a single irreducible quartet $\Gamma_8$, so parity acts on it as one number. Since the quartet has an $L=0$ part, that number is $+1$.

Let $\mathbf R=R\mathbf n$ run from core A to core B, and let $\mathbf r,\mathbf r'$ be the hole positions relative to their own cores. The interaction is
\begin{equation}
V=k\left[\frac1{|\mathbf R+\mathbf r'-\mathbf r|}-\frac1{|\mathbf R-\mathbf r|}-\frac1{|\mathbf R+\mathbf r'|}+\frac1R\right].
\label{V}
\end{equation}
The terms are hole--hole, hole A--core B, hole B--core A and core--core. First order means the matrix of $V$ in the 16 products of quartet states. The products are not antisymmetrised; the exchange energy thereby dropped decays exponentially and is sized in the last section.

\section{Why the fifth power comes first}

Put $f(\mathbf u)=1/|\mathbf R+\mathbf u|$, $a=\mathbf r\cdot\nabla$ and $b=\mathbf r'\cdot\nabla$, with $\nabla$ acting on $\mathbf R$. Since $a$ and $b$ commute,
\begin{equation}
f(\mathbf r'-\mathbf r)=\sum_{p,q\ge0}\frac{(-1)^p}{p!\,q!}\,a^pb^q\frac1R .
\end{equation}
The terms with $q=0$ sum to $f(-\mathbf r)$ and those with $p=0$ to $f(\mathbf r')$. Equation \eqref{V} subtracts both and restores the doubly subtracted $p=q=0$ term through $1/R$. Hence
\begin{equation}
V=k\sum_{p,q\ge1}\frac{(-1)^p}{p!\,q!}\,a^pb^q\frac1R ,
\label{series}
\end{equation}
where each term scales as $R^{-(p+q+1)}$. The series requires $r+r'<R$; the hole tails that violate this have exponentially small weight.

Between states of equal parity an odd power of $\mathbf r$ has no matrix element, so $p$ and $q$ must both be even. This removes dipole--dipole ($R^{-3}$), dipole--quadrupole ($R^{-4}$) and also dipole--octupole, which would have competed at $R^{-5}$. The first survivor is $p=q=2$; the next are $(2,4)$ and $(4,2)$, of order $R^{-7}$.

Because $\nabla^2(1/R)=0$, the trace of $x_ix_j$ does not contribute. With $P$ the projector on the quartet, define
\begin{equation}
S_{ij}=P\big(x_ix_j-\tfrac13r^2\delta_{ij}\big)P .
\end{equation}
Then $V=\tfrac k4S_{ij}S'_{kl}\,\partial_i\partial_j\partial_k\partial_l(1/R)$, with repeated indices summed. Successive differentiation gives
\begin{align}
\partial_i\tfrac1R&=-\frac{R_i}{R^3},\qquad
\partial_i\partial_j\tfrac1R=\frac{3R_iR_j}{R^5}-\frac{\delta_{ij}}{R^3},\\
\partial_i\partial_j\partial_k\tfrac1R&=-\frac{15R_iR_jR_k}{R^7}+\frac{3(\delta_{ij}R_k+\delta_{ik}R_j+\delta_{jk}R_i)}{R^5},\label{third}\\
\partial_i\partial_j\partial_k\partial_l\tfrac1R&=\frac{105R_iR_jR_kR_l}{R^9}
-\frac{15(\delta_{ij}R_kR_l+\text{5 more})}{R^7}\nonumber\\
&\quad+\frac{3(\delta_{ij}\delta_{kl}+\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk})}{R^5}.
\end{align}
Of the six pairings in the middle term, $\delta_{ij}$ and $\delta_{kl}$ meet a zero trace. The other four each give $(S\mathbf n)\cdot(S'\mathbf n)$, hence the factor $-60$. In the last term two of the three products survive, hence $6$:
\begin{align}
V=\frac{k}{4R^5}\big[&105(\mathbf n\cdot S\mathbf n)(\mathbf n\cdot S'\mathbf n)-60(S\mathbf n)\cdot(S'\mathbf n)\nonumber\\
&+6S_{ij}S'_{ij}\big]+O(R^{-7}).
\label{main}
\end{align}

\section{The quartet's two quadrupole constants}

The 16 independent operators on a quartet are products of $J_i$ of rank 0, 1, 2 and 3, with 1, 3, 5 and 7 members. Position is even under time reversal and $J_i$ is odd, so $S_{ij}$ contains ranks 0 and 2 only. Rank 0 is cubic-invariant, and a traceless second-rank tensor has no invariant part. The five rank-2 operators split into a doublet $\Gamma_3$ and a triplet $\Gamma_5$, each occurring once, and the components of $S$ split in the same way. By Schur's lemma one constant fixes each set:
\begin{equation}
S_{ii}=q_E\big(J_i^2-\tfrac54\big),\qquad S_{ij}=q_T\{J_i,J_j\}\quad(i\ne j).
\label{S}
\end{equation}
The quartet states must be labelled so that they transform like $|\tfrac32,m\rangle$. Full rotational symmetry merges the two sets, giving $q_E=q_T$.

The constants are nonzero because the terms in $J_iJ_j$ mix $L=2$ into the $L=0$ envelope, and $x_ix_j-r^2\delta_{ij}/3$ connects the two. In the example the weights of $L=0,2,4$ are 0.714, 0.281 and 0.006, and
\begin{equation}
q_E=-6.0\ \text{nm}^2,\qquad q_T=-13.3\ \text{nm}^2 .
\end{equation}
Symmetry allows these moments but does not fix their size.

Each $S_{ij}$ is traceless over the quartet, so the $R^{-5}$ matrix is traceless too. It splits the pair states without moving their centre, and for uncorrelated acceptors its mean vanishes if either one is unpolarised, with its four states equally and incoherently populated.

\section{All 16 levels for a pair along [001]}

Define
\begin{align}
G_1&=J_z^2-\tfrac54,\quad G_2=\tfrac1{\sqrt3}(J_x^2-J_y^2),\quad G_3=\tfrac2{\sqrt3}\{J_x,J_y\},\nonumber\\
G_4&=\tfrac2{\sqrt3}\{J_x,J_z\},\quad G_5=\tfrac2{\sqrt3}\{J_y,J_z\}.
\end{align}
Order the states as $m=\tfrac32,\tfrac12,-\tfrac12,-\tfrac32$. Let Pauli matrices $\tau$ act between the first and second pair and $\sigma$ within a pair. The elements of $J_+$ are $\sqrt3,2,\sqrt3$, so both nonzero elements of $J_+^2$ are $2\sqrt3$, and those of $\{J_z,J_+\}$ are $\sqrt3,0,-\sqrt3$. Taking Hermitian combinations gives
\begin{equation}
G_1=\tau_z\sigma_z,\ G_2=\tau_x,\ G_3=\tau_y,\ G_4=\tau_z\sigma_x,\ G_5=\tau_z\sigma_y .
\end{equation}
These anticommute and square to one. Their product is $(\tau_z\tau_x\tau_y)(\sigma_z\sigma_x\sigma_y)=i\cdot i=-1$.

From $J_x^2+J_y^2+J_z^2=\tfrac{15}4$ we have $S_{zz}=q_EG_1$ and $S_{xx},S_{yy}=q_E(-\tfrac12G_1\pm\tfrac{\sqrt3}2G_2)$. The off-diagonal components $S_{xy},S_{xz},S_{yz}$ are $\tfrac{\sqrt3}2q_T$ times $G_3,G_4,G_5$. For $\mathbf n=\hat z$,
\begin{align}
(S\mathbf n)\cdot(S'\mathbf n)&=q_E^2G_1G_1'+\tfrac34q_T^2(G_4G_4'+G_5G_5'),\\
S_{ij}S'_{ij}&=\tfrac32q_E^2(G_1G_1'+G_2G_2')\nonumber\\
&\quad+\tfrac32q_T^2(G_3G_3'+G_4G_4'+G_5G_5').
\end{align}
In the second line the $G_1G_2'$ cross terms of $xx$ and $yy$ cancel. The bracket of \eqref{main} has coefficient $105-60+9=54$ for $G_1G_1'$, $9$ for $G_2G_2'$ and $G_3G_3'$, and $-45+9=-36$ for the last two. Therefore
\begin{align}
V=\frac{9k}{4R^5}\big[&q_E^2(6G_1G_1'+G_2G_2')\nonumber\\
&+q_T^2(G_3G_3'-4G_4G_4'-4G_5G_5')\big].
\label{V001}
\end{align}

The operators $P_a=G_aG_a'$ commute, because exchanging two of them produces two minus signs. Each has eigenvalues $s_a=\pm1$, and $\prod_aP_a=(-1)(-1)=1$. To count states, take the trace of the projector $\prod_a(1+s_aP_a)/2$. A product of one to four different $G_a$ is traceless, since some $G_b$ anticommutes with it: a member if the number is even, a non-member if it is odd. Only the identity and the full product contribute, and the trace is $(1+\prod_as_a)/2$. Each allowed sign set thus occurs once:
\begin{equation}
E=\frac{9k}{4R^5}\big[q_E^2(6s_1+s_2)+q_T^2(s_3-4s_4-4s_5)\big],\quad \prod_as_a=1 .
\label{levels}
\end{equation}
Signs $(+,+,+,-,-)$ give the top level, with bracket $7q_E^2+9q_T^2$. Reversing every sign is forbidden, so the spectrum is not symmetric about zero. Sets with $s_4=-s_5$ come in equal-energy pairs, which gives four doublets and eight single levels.

In the spherical limit, $q_E=q_T=q$, the extremes are $36kq^2/R^5$ and $-31.5kq^2/R^5$.

\section{Arithmetic of the example}

The inputs are $\gamma_1,\gamma_2,\gamma_3=13.4,4.2,5.7$ and $\varepsilon=16$. They give $a_0=11.35$ nm and an energy unit of 7.932 meV, so $k=7.932\times11.346=90.0$ meV\,nm. With $R^5=2.488\times10^{10}$ nm$^5$, the prefactor $9k/(4R^5)$ is $8.14\times10^{-3}$ neV per nm$^4$. Then
\begin{equation}
7q_E^2+9q_T^2=7(6.03)^2+9(13.34)^2=1856\ \text{nm}^4,
\end{equation}
and the top level is 15.1 neV. The triplet constant supplies $1602/1856=86\%$ of it. The lowest level reverses the top signs except $s_2$ and is $-14.5$ neV. In neV the single levels are $-14.5$, $-12.2$, $-11.6$, $-8.1$, $8.7$, $11.0$, $11.6$ and $15.1$, and the doublets lie at $-3.5$, $0.0$, $0.6$ and $2.9$.

The average of $P_aP_b$ over the 16 states vanishes for $a\neq b$, so the mean square level is the squared prefactor times $37q_E^4+33q_T^4$. This gives an rms of 8.5 neV.

Equation \eqref{V} was also evaluated without a multipole expansion, by summing inverse distances between two neutral charge grids. The largest difference from \eqref{main}, relative to the largest matrix element, is 1.2\% at 120 nm and 0.30\% at 240 nm. The ratio, close to four, is that of an $R^{-7}$ correction. Along [123] at 240 nm the difference is 0.16\%.

Replacing $\gamma_2$ and $\gamma_3$ by $(2\gamma_2+3\gamma_3)/5=5.1$, at fixed $\gamma_1$ and $\varepsilon$, gives $q=-11.7$ nm$^2$ and a top level of $36kq^2/R^5=17.9$ neV. For the [001] pair cubic anisotropy thus lowers the top level by about 16\% (11\% along [110], 17\% along [111]), while roughly halving $|q_E|$.

\section{The isotropic hydrogenic case}

For $\gamma_2=\gamma_3=0$ the orbital and spin factors separate. The ground envelope is a 1s function, its density is spherical, and every multipole beyond the cancelled charge vanishes. All terms of \eqref{series} are then zero in first order, and penetration of the clouds is what remains.

In scaled units ($k=1$) the density is $\rho=e^{-2r}/\pi$, and the neutral atom's potential is $\phi(r)=-e^{-2r}(1+1/r)$. The second atom has energy
\begin{equation}
E_1=\int\rho(|\mathbf s-\mathbf R|)\phi(s)\,d^3s-\phi(R).
\end{equation}
Use $t=|\mathbf s-\mathbf R|$ as the angular variable, with $\int_t^\infty t'\rho\,dt'=e^{-2t}(t/2+1/4)/\pi$. The integral becomes
\begin{align}
-\frac2R\int_0^\infty e^{-2s}(s+1)\Big[&e^{-2|R-s|}\Big(\frac{|R-s|}2+\frac14\Big)\nonumber\\
&-e^{-2(R+s)}\Big(\frac{R+s}2+\frac14\Big)\Big]ds .
\end{align}
Apart from a factor $e^{-2R}$, the first term gives $\frac{R^3}{12}+\frac{3R^2}8+\frac R4$ from $s<R$ and $\frac{3R}{32}+\frac18$ from $s>R$. The second gives $-\frac{5R}{32}-\frac18$. The sum is $\frac{R^3}{12}+\frac{3R^2}8+\frac{3R}{16}$. Multiplying by $-2/R$ and adding $-\phi(R)$,
\begin{equation}
E_1=e^{-2R}\left(\frac1R+\frac58-\frac{3R}4-\frac{R^2}6\right).
\end{equation}
At $R=4$ this is $-0.001607$; direct Coulomb integrals in a Gaussian basis give $-0.001608$.

The leading power law is now of second order. The $p=q=1$ term of \eqref{series} is $k(\mathbf r\cdot\mathbf r'-3zz')/R^3$ for $\mathbf n=\hat z$. It excites both atoms, and its square over an energy denominator gives $-C_6/R^6$. The computed hydrogenic $C_6$ is 6.50 scaled units, or $-37$ neV at 120 nm; the $R^{-8}$ and $R^{-10}$ terms of hydrogen add roughly $-8$ neV. This exceeds the acceptor quadrupole levels: the hydrogenic pair lacks the $R^{-5}$ term, but its interaction is not weaker at this distance.

What removes the $R^{-5}$ term is a vanishing quadrupole, which any nondegenerate state of cubic symmetry also has. With a single axially anisotropic mass the ground state generally has $\langle z^2\rangle\ne\langle x^2\rangle$, and an $R^{-5}$ term returns, changing sign near $31^\circ$ and $70^\circ$ from the axis. In the symmetric combination of valleys of an unstrained donor in germanium or silicon the valley quadrupoles cancel again.

\section{When a strain splits the quartets first}

Suppose a uniform strain separates each quartet into two doublets by much more than $V$, yet by much less than the distance to excited levels. For strain along $z$ the splitting operator is proportional to $G_1$, and each doublet has $G_1=g=\pm1$. The other $G_a$ anticommute with $G_1$ and have no elements within a doublet. For the same [001] pair with $g=g'$, \eqref{V001} reduces to
\begin{equation}
E=\frac{27k\,q_E^2}{2R^5}\,gg' ,
\end{equation}
or $+1.8$ neV at 120 nm. Unequal doublets behave differently. Under a uniform strain $(g,g')=(+,-)$ and $(-,+)$ are degenerate, and $P_2,\dots,P_5$ flip both signs and so connect them. These eight states keep the levels of \eqref{levels} with $s_1=-1$, from $-14.5$ to $+11.0$ neV. The formula covers $g=-g'$ only if the splittings at the two sites differ by much more than $V$. For strain along [111] the operator is $N=(G_3+G_4+G_5)/\sqrt3=g$. Each of its three members projects to $g/\sqrt3$, and $G_1,G_2$ project to zero. The energy is $\frac{9k}{4R^5}q_T^2\frac{1-4-4}{3}gg'$, or $-3.4$ neV for equal doublets. The same restriction applies: unequal doublets stay spread from $-4.9$ to $+11.6$ neV around a mean of $+3.4$ neV. The power law survives; for equal doublets the pattern becomes a shift set by the strain axis and the pair direction.

\section{Limits of use and the real crystal}

\paragraph{Dispersion and temperature.} For the acceptors the mean $C_6$ is 0.12--0.13 scaled units, depending on the angular truncation, a shift of $-0.7$ neV at 120 nm with a spread of 0.38 neV. The mean shift would equal the top quadrupole level near 6 nm, inside the rms hole radius of 9.7 nm, where the expansion has no meaning. Thermal averages behave differently. For $k_BT\gg|V|$, expanding the Boltzmann factor gives a mean quadrupole energy $-\langle E^2\rangle/k_BT$, which falls as $R^{-10}$. At 1 K it is $-0.0008$ neV. The cubic hexadecapole of the unpolarised quartet adds a first-order $R^{-9}$ shift of about $+0.01$ neV, so among the Coulomb terms dispersion dominates the mean. The top level corresponds to 0.18 mK.

\paragraph{Exchange.} Scaling hydrogen's long-distance exchange splitting to the decay length of the [111] light-hole mass gives about 0.7 neV at 120 nm, 5\% of the top level; the [001] light-hole mass, which fits this pair, gives about 0.2 neV. For the hydrogenic pair the splitting is about 3 neV, well above its $-0.13$ neV shift. For the acceptors this scaling overshoots badly, because it gives the light-hole tail the full amplitude of a 1s function. The overlap of the two quartets along [001] at 120 nm is about $4.5\times10^{-6}$, some 40 times below the scaled 1s value of $2\times10^{-4}$. Taking exchange proportional to the squared overlap lowers the estimate to about $10^{-4}$ neV at 120 nm, about 5 neV at 66 nm and 0.1--0.2 $\mu$eV at 50 nm, where the top quadrupole level is 1.2 $\mu$eV. These are order-of-magnitude estimates; on them exchange overtakes the quadrupole level only below 50 nm.

\paragraph{Missing inversion.} The real site is tetrahedral, which permits a dipole with components $pG_5,pG_4,pG_3$. Take $p=0.3$ D $=0.00625\,e$\,nm, a rough assumed size. The dipole--dipole term is $kp^2(G_5G_5'+G_4G_4'-2G_3G_3')/R^3$, at most $4kp^2/R^3=0.008$ neV. The cross term is larger. Equation \eqref{third} gives, for a dipole $\mathbf d$ on A and a quadrupole on B,
\begin{equation}
\frac{k}{2R^4}\big[9d_zS'_{zz}-6(d_xS'_{xz}+d_yS'_{yz})\big].
\end{equation}
Its norm is at most $(k|p|/R^4)(\tfrac92|q_E|+3\sqrt3|q_T|)=0.26$ neV. Both orderings together contribute at most 0.52 neV, or 3.5\% of the top level. These terms gain on $R^{-5}$ with distance; the dipole--dipole and quadrupole top levels are equal near $5\ \mu$m. The cross term is 0.15 neV for equal dipoles on the two sites and reaches the bound for opposite ones, in which case it equals the quadrupole top level near $3.5\ \mu$m. Among Coulomb terms the $R^{-5}$ law is therefore an intermediate range, between a few tens of nanometres (the exchange estimate stays below it down to at least 50 nm) and micrometres. The real crystal ends it sooner. The quartet couples to strain, so each acceptor is also an elastic dipole, and two of them interact as $R^{-3}$. An isotropic estimate with shear modulus 56 GPa, Poisson ratio 0.2 and rough deformation potentials of 2.2 and 4.4 eV, reduced by the envelope to about 0.5 and 0.6 of these, gives about 1.4 neV at 120 nm and equals the quadrupole top level near $0.4\ \mu$m. This counts the shear parts only. The size misfit of the impurity atom also strains its partner: a rough misfit volume of 0.017 nm$^3$, of the size expected for boron, raises the estimate to about 3 neV and moves the crossing to about $0.26\ \mu$m, while 0.002 nm$^3$ hardly changes it. Elastic anisotropy shifts these numbers: with germanium's cubic constants (roughly 128.5, 48.3 and 66.8 GPa) the [001] pair gives about 1.0 neV and $0.47\ \mu$m without misfit, and about 2 neV and $0.33\ \mu$m with 0.017 nm$^3$. The two misfits then also attract directly, a shift of about $-3$ neV common to all 16 states at 120 nm, larger than the dispersion shift.

\paragraph{Numerical convergence.} Scaling all lengths in a trial state by $1/\lambda$ gives $\lambda^2\langle T\rangle+\lambda\langle-k/r\rangle$. Stationarity at $\lambda=1$ requires $\langle-k/r\rangle/2E=1$. The basis used gives 0.9992; without its tight $L=2$ and $L=4$ functions it gives 0.963. Stopping at $L=2$ changes $q_E$ from $-6.0$ to $-9.1$ nm$^2$. Extending to $L=6$ gives $-6.1$ and $-13.4$ nm$^2$ and raises the top level by about 1\%; up to $L=10$ the constants stay at these values and the top level at 15.2 neV.

\paragraph{Germanium.} The band parameters are rough typical values. The computed binding energy, 9.3 meV (9.4 meV with $L\ge6$), lies below the roughly 11 meV of shallow acceptors in germanium, and the levels are sensitive to the difference. The top level scales as $ka_0^4\propto\varepsilon^3$, so the low-temperature value $\varepsilon\approx15.4$ lowers it to 13.5 neV and raises the binding to 10.0 meV. The model omits the short-range potential of the particular impurity, which can deepen the binding and change the quadrupole constants. Binding is only 3\% of a rough 290 meV split-off energy, but that ratio alone does not bound the effect of the split-off band on the quadrupole constants, which the four-band model leaves out. The form of \eqref{levels} is fixed by symmetry, but for real germanium the numbers of the example are good to a few tens of per cent only. A spacing of 120 nm corresponds to about $6\times10^{14}$ cm$^{-3}$, which is light doping. In a random distribution at this density the mean nearest-neighbour distance is about 66 nm, where the quadrupole level is 0.3 $\mu$eV and the overlap-corrected exchange estimate about 0.005 $\mu$eV; the results apply to isolated pairs only. The fragile assumption is the unsplit quartet. The field gradient of one ionised impurity at distance $D$ splits it by $3k|q_E|/D^3$ along [001] and $3k|q_T|/D^3$ along [111], as much as the top level at $D\approx0.5$--$0.6\ \mu$m. A uniform electric field $F$ does the same at about 12 V/cm through the assumed dipole (splitting $2pF$), and at about 43 V/cm along [001] through the second-order Stark effect alone. With a round deformation potential of 2 eV, a strain of $8\times10^{-9}$ already splits it by as much as the top level, and a mounted device can hardly be guaranteed to stay below that. Isotope disorder acts even without strain. Natural germanium has a mass spread of 1.8 u; if the valence band shifts by a rough 0.1 meV per mass unit, the random sum over the atoms inside the hole cloud splits each quartet by about 0.5 $\mu$eV rms, some thirty times the top level, along a random axis and by a different amount at each site. The 16-level pattern therefore requires an isotopic purity better than 99.9\%: on the same estimate $^{74}$Ge at 96\%, 99.9\% and 99.99\% leaves about 140, 23 and 7 neV. At larger strain the doublet results apply. For the [001] pair and the two strain axes treated, two acceptors in the same doublet shift by a few neV at 120 nm instead of showing a 30 neV spread (other pair directions give about $-4$ to $+9$ neV); unequal doublets keep a spread of 16 to 25 neV (roughly 6 to 29 neV over pair directions), unless the splittings at the two sites differ by much more than $V$.

\section*{Calculated quantities}
\begin{verbatim}
gamma1, gamma2, gamma3 = 13.4, 4.2, 5.7; eps = 16.0
length unit a0 = 11.346 nm
energy unit = 7.932 meV
separation R = 120 nm = 10.577 a0, along [001]
binding energy = 1.1716 units = 9.29 meV
virial ratio <-1/r>/(2E) = 0.99920
virial ratio without tight L=2,4 functions = 0.96260
rms hole radius = 9.74 nm
weights of L=0, 2, 4 = 0.7138, 0.2807, 0.0055
qE = -0.0468 a0^2 = -6.03 nm^2
qT = -0.1036 a0^2 = -13.34 nm^2
L up to 2: binding = 9.07 meV, qE, qT = -9.06, -12.29 nm^2
L up to 6: binding = 9.38 meV, qE, qT = -6.14, -13.36 nm^2
spherical limit: binding = 8.83 meV
spherical limit: qE = -11.72, qT = -11.72 nm^2
16 levels of the R^-5 law at R (neV):
  -14.51 -12.21 -11.56 -8.07 -3.52 -3.52 -0.03 -0.03
  0.62 0.62 2.93 2.93 8.66 10.97 11.62 15.10
top level, full Coulomb = 15.06 neV
bottom level, full Coulomb = -14.44 neV
rms level = 8.51 neV
matrix deviation from R^-5 law at R = 1.181 %
matrix deviation at 2R, [001] = 0.299 %
matrix deviation at 2R, [123] = 0.160 %
power of top level between R and 2R = 4.9963
hydrogenic: largest traceless second moment = 9.0e-14 a0^2
hydrogenic/acceptor interaction at 2R = 2.6e-09
hydrogenic first-order energy at R = -0.1334 neV
two 1s centres at 4 a0: integrals -0.001608, law -0.001607 units
hydrogenic C6 = 6.501 units
acceptor mean C6 = 0.1240 units
dispersion mean at R = -0.70 neV
dispersion spread at R = 0.38 neV
R where mean dispersion = top level: 5.6 nm
exchange scaled from hydrogen, [111] mass, at R = 0.685 neV
dipole used (rough) = 0.3 D = 0.00625 e nm
dipole-dipole top level at R = 0.0081 neV
R where dipole term = quadrupole term: 5173 nm
binding / split-off energy = 0.0320
top level / kB = 0.175 mK
thermal mean at 1 K = -0.00084 neV
strain splitting a quartet as much = 7.6e-09
\end{verbatim}
